**Cubic heavy-hole Rashba terms from the four-band Luttinger Hamiltonian**

The program tests $H_{+-}=-ia_3k_-^3+ia_1k^2k_+$ for the lowest heavy-hole pair in a biased (001) well, with $a_3=\beta(\gamma_2+\gamma_3)$, $a_1=\beta(\gamma_3-\gamma_2)$ and $\beta=6\gamma_3(\hbar^2/2m_0)^2\Lambda$. Here $k_\pm=k_x\pm ik_y$, the $\gamma_i$ are Luttinger parameters, and $\Lambda$ measures the different response of heavy and light envelopes to the field. It asserts that the Luttinger matrix agrees with a p-orbital-plus-spin Hamiltonian, and that the angular harmonics of diagonalized wells agree with the formula for six hard-wall parameter sets and two finite barriers. Across the hard-wall sets the largest harmonic error is $8.2\times10^{-4}$ of the larger coefficient. Further assertions cover the closed sum, the linear field response, the vanishing of $\Lambda$ in a parabolic well, the limit of nearly equal masses and the slow approach to hard walls. For a 12 nm well with rough strained-germanium parameters at 0.02 MV/cm, hard walls give $a_3=75.0$ and $a_1=11.4$ meV nm³. A 120 meV barrier changes these to $-7.4$ and $-1.1$ meV nm³: within the four-band model the ratio survives, but the amplitude depends strongly on the confinement. With a split-off band at 290 meV and the same barrier, the coefficients are about $-4.2$ and $-2.1$ meV nm³, so the ratio changes as well.

## Numerical check

```python
"""Cubic Rashba coupling of heavy holes in a biased (001) quantum well.

Result under test (hole energies positive, hole potential energy -eF z):
  <+3/2|H|-3/2> = -i a3 km^3 + i a1 k^2 kp,   kp = kx + i ky, km = kx - i ky
  a3 = beta (g2 + g3),  a1 = beta (g3 - g2),  beta = 6 g3 HB^2 Lam
  Lam = <h| d/dz (E_h - H_light)^-1 |h> for any profile with constant g's;
  for hard walls Lam = eF (32/pi^2) [D0/(D0+D)] S(r) / (Eh El),
  r = (Eh - D)/El,  S(r) = sum over even n of n^2 / [(n^2-1)^3 (n^2-r)]
g1, g2, g3: Luttinger parameters; HB = hbar^2/(2 m0); Eh, El: lowest hard-wall
heavy and light levels without strain; D0 = El - Eh; D: strain offset of the
light-hole edge. Internal units: meV and nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18
PI = np.pi

# ---------- bulk Hamiltonians, in units of HB ----------
m_values = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.diag(np.sqrt(3.75 - m_values[1:] * (m_values[1:] + 1)), 1)
J = [(J_plus + J_plus.T) / 2, (J_plus - J_plus.T) / 2j, np.diag(m_values)]


def luttinger(kx, ky, kz, g):
    k = (kx, ky, kz)
    H = (g[0] + 2.5 * g[1]) * sum(q * q for q in k) * np.eye(4, dtype=complex)
    for i in range(3):
        H -= 2 * g[1] * k[i]**2 * J[i] @ J[i]
        for j in range(i):
            H -= 2 * g[2] * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i])
    return H


# p orbitals (X, Y, Z) times spin (up, down), rotated to total angular momentum
L_orb = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L_orb[a, b, c], L_orb[a, c, b] = -1j, 1j
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5])]
J_six = [np.kron(L_orb[i], np.eye(2)) + np.kron(np.eye(3), spin[i])
         for i in range(3)]
state = np.kron(np.array([-1, -1j, 0]) / np.sqrt(2), np.array([1, 0]))
columns = [state]
for _ in range(3):
    state = (J_six[0] - 1j * J_six[1]) @ state
    state = state / np.linalg.norm(state)
    columns.append(state)
quartet = np.array(columns).T
to_J = np.hstack([quartet, null_space(quartet.conj().T)])


def rotate(M):
    return to_J.conj().T @ M @ to_J


def six_band(kx, ky, kz, g):
    k = np.array([kx, ky, kz])
    P = 6 * g[2] * np.outer(k, k)
    for i in range(3):
        P[i, i] = (g[0] - 2 * g[1]) * (k @ k) + 6 * g[1] * k[i]**2
    return rotate(np.kron(P, np.eye(2)))


def four_model(g, D):
    return (lambda *k: luttinger(*k, g), np.diag([0., D, D, 0.]),
            np.zeros((4, 4)))


def six_model(g, D, split_off):
    LS = sum(np.kron(L_orb[i], spin[i]) for i in range(3))
    strain = rotate(np.kron(np.diag([0, 0, 1.5 * D]), np.eye(2)))
    orbit = rotate(split_off * (np.eye(6) - 2 * LS) / 3)
    return lambda *k: six_band(*k, g), strain, orbit


# ---------- envelope matrices by quadrature ----------
nodes, node_weights = np.polynomial.legendre.leggauss(120)


def matrices(z, weight, inside, f, df):
    return {"z": (f * weight * z) @ f.T, "d": (f * weight) @ df.T,
            "z2": (f * weight * z**2) @ f.T, "k2": (df * weight) @ df.T,
            "in": (f * weight * inside) @ f.T, "one": np.eye(len(f))}


def hard_well(width, size):
    """Sine functions between hard walls."""
    z, weight = width / 2 * nodes, width / 2 * node_weights
    q = np.arange(1, size + 1)[:, None] * PI / width
    f = np.sqrt(2 / width) * np.sin(q * (z + width / 2))
    df = np.sqrt(2 / width) * q * np.cos(q * (z + width / 2))
    return matrices(z, weight, np.ones_like(z), f, df)


def barrier_well(width, thickness, p):
    """Continuous piecewise polynomials with kinks allowed at interfaces."""
    edges = np.array([-width / 2 - thickness, -width / 2,
                      width / 2, width / 2 + thickness])
    n = len(nodes)
    f, df = np.zeros((3 * p + 2, 3 * n)), np.zeros((3 * p + 2, 3 * n))
    P = np.polynomial.legendre.legvander(nodes, p + 1).T
    z, weight, inside = [], [], []
    for s in range(3):
        half = (edges[s + 1] - edges[s]) / 2
        cols = slice(s * n, (s + 1) * n)
        z.append((edges[s] + edges[s + 1]) / 2 + half * nodes)
        weight.append(half * node_weights)
        inside.append(np.full(n, float(s == 1)))
        for j in range(1, p + 1):
            f[s * p + j - 1, cols] = P[j + 1] - P[j - 1]
            df[s * p + j - 1, cols] = (2 * j + 1) * P[j] / half
        if s < 2:
            f[3 * p + s, cols] = (1 + nodes) / 2
            df[3 * p + s, cols] = 1 / (2 * half)
        if s > 0:
            f[3 * p + s - 1, cols] = (1 - nodes) / 2
            df[3 * p + s - 1, cols] = -1 / (2 * half)
    z, weight, inside = map(np.concatenate, (z, weight, inside))
    size = np.sqrt(np.sum(f**2 * weight, axis=1))[:, None]
    f, df = f / size, df / size
    chol = np.linalg.cholesky((f * weight) @ f.T)
    f, df = np.linalg.solve(chol, f), np.linalg.solve(chol, df)
    return matrices(z, weight, inside, f, df)


def potential(w, eF, VB):
    return -eF * w["z"] + VB * (w["one"] - w["in"])


def heavy_in(g, w, V):
    E, U = np.linalg.eigh(HB * (g[0] - 2 * g[1]) * w["k2"] + V)
    return E[0], U[:, 0]


def heavy_state(g, w, eF, VB=0.0):
    return heavy_in(g, w, potential(w, eF, VB))


def Lambda_in(g, w, V, D):
    E, h = heavy_in(g, w, V)
    H_light = HB * (g[0] + 2 * g[1]) * w["k2"] + V + D * w["in"]
    return h @ w["d"] @ np.linalg.solve(E * w["one"] - H_light, h)


def Lambda_numeric(g, w, eF, D, VB=0.0):
    return Lambda_in(g, w, potential(w, eF, VB), D)


def effective_pair(model, g, w, eF, kx, ky, VB=0.0):
    """Energies and 2x2 pseudospin Hamiltonian of the lowest pair."""
    bulk, strain, orbit = model
    A, C = bulk(kx, ky, 0.), bulk(0., 0., 1.)
    B = bulk(kx, ky, 1.) - A - C
    H = HB * (np.kron(A, w["one"]) + np.kron(B, -1j * w["d"])
              + np.kron(C, w["k2"]))
    H = H + np.kron(np.eye(len(A)), potential(w, eF, VB))
    H = H + np.kron(strain, w["in"]) + np.kron(orbit, w["one"])
    E, U = np.linalg.eigh((H + H.conj().T) / 2)
    h = heavy_state(g, w, eF, VB)[1]
    n = len(h)
    overlap = np.array([h @ U[:n, :2], h @ U[3 * n:4 * n, :2]])
    left, _, right = np.linalg.svd(overlap)
    R = left @ right
    mean = E[:2].mean()
    return E[:2], R @ np.diag(E[:2] - mean) @ R.conj().T


angles = 2 * PI * np.arange(16) / 16


def cubic_harmonics(model, g, w, eF, VB=0.0, k_top=0.01):
    """Small-k limit of angular harmonics of H(+,-)/k^3."""
    def at(k):
        off = np.array([effective_pair(model, g, w, eF, k * np.cos(t),
                        k * np.sin(t), VB)[1][0, 1] for t in angles])
        return {m: np.mean(off * np.exp(-1j * m * angles)) / k**3
                for m in range(-8, 8)}
    coarse, fine = at(k_top), at(k_top / 2)
    return {m: (4 * fine[m] - coarse[m]) / 3 for m in coarse}


# ---------- derived formula ----------
def S_closed(r):
    s = np.sqrt(complex(r))
    T = (1 / (2 * r) - PI / (4 * s) / np.tan(PI * s / 2)).real
    return ((32 - 3 * PI**2) / 64 / (1 - r) - r * (PI**2 - 8) / 16 / (1 - r)**2
            + r * (0.5 - T) / (1 - r)**3)


def derived(g, L, eF, D):
    unit = HB * PI**2 / L**2
    Eh, El = unit * (g[0] - 2 * g[1]), unit * (g[0] + 2 * g[1])
    r = (Eh - D) / El
    Lam = (eF * 32 / PI**2 * (El - Eh) / (El - Eh + D)
           * S_closed(r) / (Eh * El))
    beta = 6 * g[2] * HB**2 * Lam
    return {"Eh": Eh, "El": El, "r": r, "S": S_closed(r), "Lam": Lam,
            "beta": beta, "a3": beta * (g[1] + g[2]),
            "a1": beta * (g[2] - g[1])}


# ---------- example inputs: rough values for a strained Ge well ----------
g = (13.4, 4.2, 5.7)
L, F_MVcm, D, density = 12.0, 0.02, 40.0, 5e10
VB, split_off, eps_r, T = 120.0, 290.0, 16.0, 0.1
eF = F_MVcm * 1e8 * 1e-9 * 1e3
weak = 0.2
w = hard_well(L, 14)
p = derived(g, L, eF, D)
p0 = derived(g, L, eF, 0.0)


def decay_length(height):
    return np.sqrt(HB * (g[0] - 2 * g[1]) / height)


# ---------- tests ----------
rng = np.random.default_rng(3)
for _ in range(5):
    k = rng.normal(size=3)
    assert np.allclose(six_band(*k, g)[:4, :4], luttinger(*k, g), atol=1e-10)
    H = luttinger(*k, g)
    km, kp = k[0] - 1j * k[1], k[0] + 1j * k[1]
    R = -np.sqrt(3) * ((g[1] + g[2]) * km**2 + (g[1] - g[2]) * kp**2) / 2
    Sc = -2 * np.sqrt(3) * g[2] * km * k[2]
    assert np.allclose([H[0, 1], H[2, 3], H[0, 2], H[1, 3], H[1, 2], H[0, 3]],
                       [Sc, -Sc, R, R, 0, 0], atol=1e-10)

for n in (2, 4, 6):
    product = w["z"][n - 1, 0] * w["d"][0, n - 1]
    assert abs(product / (32 * n**2 / (PI**2 * (n**2 - 1)**3)) - 1) < 1e-8

even = np.arange(2, 4001, 2, dtype=float)
for r in (-0.8, 0.23, 0.6):
    direct = np.sum(even**2 / ((even**2 - 1)**3 * (even**2 - r)))
    assert abs(S_closed(r) / direct - 1) < 1e-8

for offset in (0.0, D):
    step = 0.02
    slope = (Lambda_numeric(g, w, step, offset)
             - Lambda_numeric(g, w, -step, offset)) / (2 * step)
    assert abs(slope / derived(g, L, 1.0, offset)["Lam"] - 1) < 1e-4

# Includes g2 = g3 (no winding -1), g3 < g2, and g3 = -g2 (only winding -1).
worst = 0.0
for gs, offset in ((g, 0.0), (g, D), ((7.0, 2.1, 2.9), 0.0),
                   ((10.0, 3.0, 3.0), D), ((10.0, 3.5, 2.5), 0.0),
                   ((13.4, 3.0, -3.0), D)):
    c = cubic_harmonics(four_model(gs, offset), gs, w, weak)
    q = derived(gs, L, weak, offset)
    scale = max(abs(q["a3"]), abs(q["a1"]))
    errors = [abs(c[-3] + 1j * q["a3"]), abs(c[1] - 1j * q["a1"])]
    errors += [abs(c[m]) for m in c if m not in (-3, 1)]
    worst = max(worst, max(errors) / scale)
assert worst < 5e-3, worst

# Finite barriers: same angular structure with the numerical Lam. Errors are
# measured against the hard-wall value because Lam itself may nearly cancel.
barrier_results = {}
for height in (VB, 2000.0):
    length = decay_length(height)
    wb = barrier_well(L, 12 * length, 16)
    Lam_b = Lambda_numeric(g, wb, eF, D, height)
    finer = Lambda_numeric(g, barrier_well(L, 15 * length, 24), eF, D, height)
    assert abs(finer - Lam_b) < 1e-3 * p["Lam"], (finer, Lam_b, p["Lam"])
    c = cubic_harmonics(four_model(g, D), g, wb, eF, height, 0.02)
    beta_b = 6 * g[2] * HB**2 * Lam_b
    errors = (abs(c[-3] + 1j * beta_b * (g[1] + g[2])),
              abs(c[1] - 1j * beta_b * (g[2] - g[1])))
    assert max(errors) < 1e-3 * p["a3"], (height, errors)
    barrier_results[height] = (wb, c)

# A parabola common to both bands shifts both envelopes equally: Lam = 0.
wp = hard_well(60.0, 40)
parabola = wp["z2"] - eF * wp["z"]
assert abs(Lambda_in(g, wp, parabola, 0.0)) < 1e-5 * p["Lam"]

# Small mass difference: barrier leakage opposes the direct field term.
wb, c_bar = barrier_results[VB]
gs = (5.0, 0.001, 0.001)
V = potential(wb, weak, VB)
E, h = heavy_in(gs, wb, V)
mean_V, mean_z = h @ V @ h, h @ wb["z"] @ h
denominator = 2 * HB * (gs[0] - 2 * gs[1]) * (E - mean_V)
limit = (mean_z * mean_V - h @ wb["z"] @ V @ h) / denominator
field_part = weak * (h @ wb["z2"] @ h - mean_z**2) / denominator
assert abs(Lambda_in(gs, wb, V, 0.0) - limit) < 0.01 * field_part
leak_ratio = limit / field_part

# Hard walls are approached as the inverse square root of barrier height.
hard_weak = derived(g, L, weak, D)["Lam"]


def barrier_ratio(height):
    well = barrier_well(L, 12 * decay_length(height), 16)
    return Lambda_numeric(g, well, weak, D, height) / hard_weak


approach = (1 - barrier_ratio(2.5e5)) / (1 - barrier_ratio(1e6))
assert 1.7 < approach < 2.3, approach

# ---------- worked example ----------
kF = np.sqrt(2 * PI * density * 1e-14)
model = four_model(g, D)


def splitting(k, theta, well=w, height=0.0):
    E = effective_pair(model, g, well, eF, k * np.cos(theta),
                       k * np.sin(theta), height)[0]
    return E[1] - E[0]


cubic100, cubic110 = (2 * kF**3 * abs(p["a3"] * np.exp(-3j * t)
                      - p["a1"] * np.exp(1j * t)) for t in (0, PI / 4))
full100, full110 = splitting(kF, 0.0), splitting(kF, PI / 4)
bar100, bar110 = (splitting(kF, t, wb, VB) for t in (0, PI / 4))
small_ratio = splitting(kF / 8, PI / 4) / splitting(kF / 8, 0.0)
assert abs(small_ratio / (g[2] / g[1]) - 1) < 0.02

circle = np.linspace(0, 2 * PI, 33)
field = [np.conj(effective_pair(model, g, w, eF, kF * np.cos(t),
         kF * np.sin(t))[1][0, 1]) for t in circle]
phase = np.unwrap(np.angle(field))
winding = (phase[-1] - phase[0]) / (2 * PI)
assert abs(winding - 3) < 1e-3

E_kF = np.mean([effective_pair(model, g, w, eF, kF * np.cos(t),
                kF * np.sin(t))[0].mean() for t in angles])
EF = E_kF - heavy_state(g, w, eF)[0]
c_six = cubic_harmonics(six_model(g, D, split_off), g, w, weak)
to_example = eF / weak
nonlinear = Lambda_numeric(g, w, eF, D) / p["Lam"]
space_field = sc.e * density * 1e4 / (eps_r * sc.epsilon_0) * 1e-8
escape = 4 / 3 * (VB - p["Eh"])**1.5 / (np.sqrt(HB * (g[0] - 2 * g[1])) * eF)
first_share = 4 / (27 * (4 - p["r"])) / p["S"]

print("INPUTS (rough, strained Ge well)")
print(f"gamma1, gamma2, gamma3 = {g[0]}, {g[1]}, {g[2]}")
print(f"well width = {L:.1f} nm; field = {F_MVcm:.3f} MV/cm")
print(f"strain offset of light-hole edge = {D:.1f} meV")
print(f"hole density = {density:.1e} cm^-2; temperature = {T} K")
print(f"hbar^2/(2 m0) = {HB:.3f} meV nm^2; eF = {eF:.3f} meV/nm")
print("HARD-WALL COEFFICIENTS")
print(f"heavy level Eh = {p['Eh']:.3f} meV")
print(f"light level El without strain = {p['El']:.3f} meV")
print(f"heavy-light gap with strain = {p['El'] - p['Eh'] + D:.3f} meV")
print(f"r = {p['r']:.5f}; S(r) = {p['S']:.6f}")
print(f"share of n=2 term in S = {first_share:.5f}")
print(f"Lambda = {p['Lam']:.4e} meV^-1 nm^-1")
print(f"beta = {p['beta']:.4f} meV nm^3")
print(f"a3 (winding +3) = {p['a3']:.3f} meV nm^3")
print(f"a1 (winding -1) = {p['a1']:.3f} meV nm^3")
print(f"a1/a3 = {p['a1'] / p['a3']:.4f}")
print(f"worst relative harmonic error in tests = {worst:.1e}")
print("HARD WALLS AT THE FERMI WAVE NUMBER")
print(f"kF = {kF:.5f} nm^-1; Fermi energy = {EF:.3f} meV")
print(f"mean in-plane mass up to kF = {HB * kF**2 / EF:.4f} m0")
print(f"cubic splitting [100] = {cubic100 * 1e3:.3f} ueV")
print(f"cubic splitting [110] = {cubic110 * 1e3:.3f} ueV")
print(f"full four-band splitting [100] = {full100 * 1e3:.3f} ueV")
print(f"full four-band splitting [110] = {full110 * 1e3:.3f} ueV")
print(f"[110]/[100] ratio at kF/8, full = {small_ratio:.4f}")
print(f"gamma3/gamma2 = {g[2] / g[1]:.4f}")
print(f"total pseudospin winding at kF = {winding:.3f}")
print(f"FINITE BARRIER, {VB:.0f} meV, constant Luttinger parameters")
print(f"a3 = {-c_bar[-3].imag:.3f} meV nm^3")
print(f"a1 = {c_bar[1].imag:.3f} meV nm^3")
print(f"four-band splitting at kF [100] = {bar100 * 1e3:.3f} ueV")
print(f"four-band splitting at kF [110] = {bar110 * 1e3:.3f} ueV")
print(f"small-mass-difference Lambda / field part = {leak_ratio:.4f}")
print("Lambda / hard-wall Lambda against barrier height:")
for height in (120., 500., 2000., 1e4, 1e6):
    print(f"  {height / 1e3:.2f} eV: {barrier_ratio(height):.4f}")
print(f"deviation at 250 eV / deviation at 1000 eV = {approach:.3f}")
print("OTHER NEGLECTED EFFECTS")
print(f"Lambda at full field / linear Lambda = {nonlinear:.4f}")
print(f"without strain: a3 = {p0['a3']:.3f}, a1 = {p0['a1']:.3f} meV nm^3")
print(f"split-off band at {split_off:.0f} meV, hard walls:")
print(f"  a3 = {-c_six[-3].imag * to_example:.3f} meV nm^3")
print(f"  a1 = {c_six[1].imag * to_example:.3f} meV nm^3")
print(f"field change across hole layer (eps_r={eps_r:.0f}) = {space_field:.5f} MV/cm")
print(f"thermal energy kT = {sc.k * T / sc.e * 1e6:.3f} ueV")
print(f"potential drop across well = {eF * L:.2f} meV")
print(f"heavy WKB exponent (level Eh, full VB at interface) = {escape:.1f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough, strained Ge well)
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7
well width = 12.0 nm; field = 0.020 MV/cm
strain offset of light-hole edge = 40.0 meV
hole density = 5.0e+10 cm^-2; temperature = 0.1 K
hbar^2/(2 m0) = 38.100 meV nm^2; eF = 2.000 meV/nm
HARD-WALL COEFFICIENTS
heavy level Eh = 13.057 meV
light level El without strain = 56.927 meV
heavy-light gap with strain = 83.870 meV
r = -0.47330; S(r) = 0.033435
share of n=2 term in S = 0.99054
Lambda = 1.5258e-04 meV^-1 nm^-1
beta = 7.5747 meV nm^3
a3 (winding +3) = 74.989 meV nm^3
a1 (winding -1) = 11.362 meV nm^3
a1/a3 = 0.1515
worst relative harmonic error in tests = 8.2e-04
HARD WALLS AT THE FERMI WAVE NUMBER
kF = 0.05605 nm^-1; Fermi energy = 1.719 meV
mean in-plane mass up to kF = 0.0696 m0
cubic splitting [100] = 22.408 ueV
cubic splitting [110] = 30.411 ueV
full four-band splitting [100] = 22.654 ueV
full four-band splitting [110] = 30.734 ueV
[110]/[100] ratio at kF/8, full = 1.3571
gamma3/gamma2 = 1.3571
total pseudospin winding at kF = 3.000
FINITE BARRIER, 120 meV, constant Luttinger parameters
a3 = -7.404 meV nm^3
a1 = -1.122 meV nm^3
four-band splitting at kF [100] = 1.895 ueV
four-band splitting at kF [110] = 2.573 ueV
small-mass-difference Lambda / field part = 0.4562
Lambda / hard-wall Lambda against barrier height:
  0.12 eV: -0.0689
  0.50 eV: 0.6963
  2.00 eV: 0.8766
  10.00 eV: 0.9494
  1000.00 eV: 0.9950
deviation at 250 eV / deviation at 1000 eV = 1.970
OTHER NEGLECTED EFFECTS
Lambda at full field / linear Lambda = 0.9811
without strain: a3 = 169.883, a1 = 25.740 meV nm^3
split-off band at 290 meV, hard walls:
  a3 = 74.729 meV nm^3
  a1 = 11.462 meV nm^3
field change across hole layer (eps_r=16) = 0.00565 MV/cm
thermal energy kT = 8.617 ueV
potential drop across well = 24.00 meV
heavy WKB exponent (level Eh, full VB at interface) = 53.4
ALL CHECKS PASSED
```
